# Steady Electromigration in a Closed Isothermal Melt: Voltage, Not Length

## A row of sites

Consider a dilute species that hops along a row of sites $i=0,1,\dots,N$, spaced by $a$, at uniform temperature $T$. A constant force $F$ points towards larger $i$. In this simple model the forward and backward hopping rates are

$$\Gamma_\pm=\nu e^{\pm b/2},\qquad b=\frac{Fa}{k_BT}, \tag{1}$$

where $\nu$ is the rate without force and $b$ is the work done by the force in one hop, divided by $k_BT$. Nothing enters or leaves at the two end sites.

In the steady state the end site 0 neither gains nor loses, so the net traffic on the first bond is zero. The same argument applied to site 1 makes the traffic on the second bond zero, and so on along the row. With $p_i$ the occupation of site $i$, each bond obeys

$$\Gamma_+p_i=\Gamma_-p_{i+1}\quad\Rightarrow\quad \frac{p_{i+1}}{p_i}=e^{b}. \tag{2}$$

Multiplying the $N$ equal factors gives

$$\frac{p_N}{p_0}=e^{Nb}=\exp\!\left(\frac{F\,Na}{k_BT}\right). \tag{3}$$

The exponent contains the total work $FNa$ done along the row. If the force comes from a voltage $V$ spread evenly over the length $L=Na$, then $F\propto V/L$, and the length cancels. A longer row has more bonds, but each has a proportionately smaller bias.

## Force, mobility and flux in the melt

Let the melt occupy $0\le x\le L$, with the anode at $x=0$ and the cathode at $x=L$. The voltage $V>0$ is the drop across the melt alone, without contacts and leads. The field $E=V/L$ points towards the cathode. The liquid is at rest, the problem is one-dimensional, and $c(x,t)$ is the concentration of the dilute species.

In a conducting melt an atom feels the direct electrostatic force and also the momentum transferred by the carriers, the electron wind. Both are proportional to $E$ at small field, and their sum is written

$$F=Z^*eE. \tag{4}$$

The effective charge number $Z^*$ may have either sign and need not equal an ionic valence. It is taken to be independent of field, concentration and length. The last assumption requires a melt long enough for the carriers' momentum transfer to be a local property.

The drift velocity per unit force, $M$, follows from a test case. Suppose that a weak conservative potential $U(x)$ acts, with no electric current. The flux is

$$J=-D\frac{dc}{dx}-Mc\frac{dU}{dx}. \tag{5}$$

At equilibrium $J=0$, and a dilute species has the Boltzmann distribution $c\propto e^{-U/k_BT}$, for which $dc/dx=-(c/k_BT)\,dU/dx$. Substitution in (5) gives

$$\left(\frac{D}{k_BT}-M\right)c\frac{dU}{dx}=0\quad\Rightarrow\quad M=\frac{D}{k_BT}. \tag{6}$$

The wind force comes from a dissipative current, so the Boltzmann distribution cannot simply be assumed for it. Instead, $Z^*$ is defined by the observed linear drift: the drift velocity is $MZ^*eE$, with the mobility (6). The diffusivity is its zero-field value, to leading order in the field.

The hopping model shows what "small field" means. Its drift velocity is $v=a(\Gamma_+-\Gamma_-)=2a\nu\sinh(b/2)$. Its variance grows at the rate $a^2(\Gamma_++\Gamma_-)=2D$, so $D=a^2\nu\cosh(b/2)$. Hence

$$\frac{va}{D}=2\tanh\frac b2=b-\frac{b^3}{12}+\dots \tag{7}$$

The leading term is $v=DF/k_BT$, in agreement with (6). The relative correction is $b^2/12$. A numerical walk with $b=0.050$ gave $va/D=0.04999$.

With the dimensionless voltage

$$u=\frac{Z^*eV}{k_BT}, \tag{8}$$

the drift velocity is $DZ^*eE/k_BT=Du/L$, and the flux becomes

$$J=-D\left(\frac{\partial c}{\partial x}-\frac uL\,c\right). \tag{9}$$

## The steady ratio and profile

Conservation of the species reads $\partial c/\partial t=-\partial J/\partial x$. In a steady state $J$ is therefore the same at every $x$. Closed ends require $J(0)=J(L)=0$, so $J$ vanishes throughout. Equation (9), with $D>0$, then gives

$$\frac{1}{c}\frac{dc}{dx}=\frac uL\quad\Rightarrow\quad \ln\frac{c(L)}{c(0)}=\int_0^L\frac uL\,dx=u, \tag{10}$$

and the end-to-end ratio is

$$\boxed{R\equiv\frac{c(L)}{c(0)}=\exp\!\left(\frac{Z^*eV}{k_BT}\right).} \tag{11}$$

A positive $Z^*$ enriches the cathode end. Reversing the voltage, or the sign of $Z^*$, replaces $R$ by $1/R$. The diffusivity has dropped out because it multiplies both opposing currents.

What is held fixed matters. At fixed $V$ and $T$, (11) contains no length. At fixed field, $V=EL$ and $R=\exp(Z^*eEL/k_BT)$ depends exponentially on length. The same holds at fixed current density if the resistivity is fixed. At a fixed voltage applied to a whole device, length can also enter through the share of that voltage that falls across the melt.

The amount of material sets the absolute concentrations. From (10), $c=c(0)e^{ux/L}$, and the mean is

$$\bar c=\frac{c(0)}L\int_0^Le^{ux/L}dx=c(0)\frac{e^u-1}{u}. \tag{12}$$

Therefore

$$c(x)=\bar c\,\frac{u\,e^{ux/L}}{e^u-1}. \tag{13}$$

For $|u|\ll1$ the profile is nearly linear and $R\simeq1+u$. For $|u|\gg1$ the species gathers within a distance of about $L/|u|$ from one end, where its concentration approaches $|u|\bar c$. The species must be dilute there too, and not merely on average.

Zero flux is essential. If a steady flux $J_0$ passes through the melt, (9) can be written $d(ce^{-ux/L})/dx=-(J_0/D)e^{-ux/L}$. Integrating from 0 to $L$, multiplying by $e^u$ and dividing by $c(0)$ gives

$$R=e^u-\frac{J_0L}{D\,c(0)}\,\frac{e^u-1}{u}. \tag{14}$$

Length and diffusivity now appear, at given $J_0$ and $c(0)$. Electrodes that sustain such a flux, one supplying the species and the other absorbing it, thus remove the simple result. If only one end exchanges the species and the other is closed, the steady flux is still zero and (11) holds.

A uniform field, on the other hand, is not essential. Let $D$ and $E$ vary with position while $T$ and $Z^*$ stay uniform, and let the species have no preference for one part of the melt apart from the force. Zero flux then gives

$$\ln R=\frac{Z^*e}{k_BT}\int_0^LE(x)\,dx=\frac{Z^*eV}{k_BT}. \tag{15}$$

This was tested numerically for the example below. The diffusivity was made to rise sixfold from anode to cathode, and the field was multiplied by $1+0.8\cos(\pi x/L)$, which leaves $V$ unchanged. The ratio stayed at 1.9054, the value for the uniform melt.

## How the steady state is reached

The steady ratio forgets the length, but the time needed to reach it does not. For uniform $D$ and $E$, (9) and conservation give

$$\frac{\partial c}{\partial t}=D\left(\frac{\partial^2c}{\partial x^2}-2\beta\frac{\partial c}{\partial x}\right),\qquad \beta=\frac{u}{2L}. \tag{16}$$

Write $c=e^{\beta x}g$. Then $c'=e^{\beta x}(g'+\beta g)$ and $c''=e^{\beta x}(g''+2\beta g'+\beta^2g)$, where primes denote $x$ derivatives. The first-derivative terms cancel in (16), leaving

$$\frac{\partial g}{\partial t}=D(g''-\beta^2g),\qquad g'=\beta g\ \text{ at } x=0,L. \tag{17}$$

The end condition is the closed-end condition $c'-2\beta c=0$ in the new variable. This is a self-adjoint problem, so its decay rates are real and its modes are orthogonal and complete.

For a mode $g\propto e^{-\lambda t}$, put $\lambda=D(\kappa^2+\beta^2)$, so that $g''=-\kappa^2g$. The condition at $x=0$ selects

$$g=\cos\kappa x+\frac\beta\kappa\sin\kappa x. \tag{18}$$

At $x=L$ the two terms in $\beta\cos\kappa L$ cancel, and

$$g'-\beta g=-\left(\kappa+\frac{\beta^2}{\kappa}\right)\sin\kappa L=0. \tag{19}$$

For real $\kappa\ne0$ this requires $\kappa L=n\pi$ with $n=1,2,\dots$ For imaginary $\kappa=i\eta$ the condition becomes $(\eta-\beta^2/\eta)\sinh\eta L=0$, so $\eta=|\beta|$ and $\lambda=0$. This is the steady profile, $g=e^{\beta x}$. For $\kappa=0$ the candidate $g=1+\beta x$ leaves $-\beta^2L$ at the far end, so it is a mode only when $\beta=0$, where it is again the steady state. The decay rates are thus zero and

$$\lambda_n=D\left[\left(\frac{n\pi}{L}\right)^2+\left(\frac{u}{2L}\right)^2\right],\qquad n\ge1. \tag{20}$$

Every nonzero rate is positive, so all starting distributions with the same content approach (13). The slowest relaxation time is

$$\tau=\frac1{\lambda_1}=\frac{L^2}{D(\pi^2+u^2/4)}. \tag{21}$$

At fixed $V$, $T$ and $D$ it grows as $L^2$.

For a uniform start, $c=\bar c$, the amplitudes can be found explicitly. Let $s=x/L$, $a=u/2$ and $q=n\pi$; from here on $a$ no longer denotes the site spacing. The initial function is $g=\bar ce^{-as}$ and the modes are $g_n=\cos qs+(a/q)\sin qs$. The two integrals

$$\int_0^1e^{-as}\begin{Bmatrix}\cos qs\\ \sin qs\end{Bmatrix}ds=\begin{Bmatrix}a\\ q\end{Bmatrix}\frac{1-(-1)^ne^{-a}}{a^2+q^2} \tag{22}$$

combine, with weights $1$ and $a/q$, to the overlap $2a[1-(-1)^ne^{-a}]/(a^2+q^2)$. The norm is $\int_0^1g_n^2ds=(a^2+q^2)/(2q^2)$, because the cross term integrates to zero. Dividing the overlap by the norm gives the amplitudes in units of $\bar c$,

$$A_n=\frac{4aq^2\,[1-(-1)^ne^{-a}]}{(a^2+q^2)^2}. \tag{23}$$

The zero mode supplies the steady profile. It carries the whole content, since the other modes are orthogonal to $e^{as}$ and so contain no net material. Using $g_n(0)=1$ and $g_n(L)=(-1)^n$, one finds

$$\frac{c(0,t)}{\bar c}=\frac{u}{e^u-1}+\sum_{n\ge1}A_ne^{-\lambda_nt}, \tag{24}$$

$$\frac{c(L,t)}{\bar c}=\frac{ue^u}{e^u-1}+e^{a}\sum_{n\ge1}(-1)^nA_ne^{-\lambda_nt}. \tag{25}$$

## A molten line cell

Take a minor dopant in a molten Ge-Sb-Te line, with round parameters: $T=900$ K, $L=50$ nm, $V=0.10$ V, $D=3\times10^{-5}$ cm²/s (3 nm²/ns), $Z^*=+0.5$ and a mean concentration of 1 at.%. The thermal voltage is $k_BT/e=0.07756$ V, so

$$u=\frac{0.5\times0.10}{0.07756}=0.645,\qquad R=e^{0.645}=1.91. \tag{26}$$

By (12), the anode end holds $1\times0.645/0.905=0.71$ at.%, and the cathode end holds $0.71\times1.91=1.36$ at.%. The drift velocity is $Du/L=3\times0.645/50=0.039$ nm/ns. For a hop of 0.3 nm the bias is $b=0.645\times0.3/50=0.0039$, so the correction in (7) is negligible in the hopping model.

Steady states computed from local fluxes and closed ends gave the following ratios. In the third column the field is held at 0.020 MV/cm; in the other columns the voltage is held at 0.10 V.

| $L$ (nm) | $R$, fixed $V$ | $R$, fixed $E$ | $\tau$ (ns) | $R$ after 50 ns |
|---|---|---|---|---|
| 25 | 1.91 | 1.38 | 21 | 1.82 |
| 50 | 1.91 | 1.91 | 84 | 1.43 |
| 100 | 1.91 | 3.63 | 334 | 1.20 |

The last column follows from (24) and (25) for a melt that starts uniform. For $L=50$ nm the first mode nearly suffices. With $a=0.322$, (23) gives $A_1=0.221$, and the decay factor is $e^{-50/83.6}=0.550$. The ends then stand at $0.712+0.121=0.833$ and $1.357-1.380\times0.121=1.190$ times the mean, a ratio of 1.43. After a single 50 ns pulse the length therefore matters, even at fixed voltage. Equation (11) describes the end of the process and not an arbitrary moment in it.

## When the melt heats itself

The current that moves the species also heats the melt. To estimate the effect, let both ends be held at $T_0$, neglect heat loss through the sides and thermoelectric heat, and let electrons carry the heat according to the Wiedemann–Franz law, $K=\Lambda\sigma T$. Here $K$ and $\sigma$ are the thermal and electrical conductivities and $\Lambda=(\pi^2/3)(k_B/e)^2$ is the Lorenz number. With current density $j=\sigma E$, the heat balance is

$$\frac{d}{dx}\left(K\frac{dT}{dx}\right)+jE=0. \tag{27}$$

Use the voltage drop from the anode, $\varphi$, as coordinate, so that $d/dx=E\,d/d\varphi$. The heat term becomes $K\,dT/dx=\Lambda jT\,dT/d\varphi$. Dividing (27) by $jE$ leaves

$$\frac{\Lambda}{2}\frac{d^2T^2}{d\varphi^2}=-1\quad\Rightarrow\quad T^2=T_0^2+\frac{\varphi(V-\varphi)}{\Lambda}. \tag{28}$$

The peak, at $\varphi=V/2$, satisfies $T_{\max}^2=T_0^2+V^2/4\Lambda$. Zero flux now gives $\ln R=(Z^*e/k_B)\int_0^Vd\varphi/T$. Thermodiffusion with a constant coefficient adds nothing, because the end temperatures are equal. Setting $\varphi=V/2+y$,

$$\ln R=\frac{Z^*e\sqrt\Lambda}{k_B}\int_{-V/2}^{V/2}\frac{dy}{\sqrt{\Lambda T_0^2+V^2/4-y^2}}
=\frac{2Z^*e\sqrt\Lambda}{k_B}\arctan\frac{V}{2\sqrt\Lambda\,T_0}. \tag{29}$$

The integral is first an arcsine; a right triangle with legs $V/2$ and $\sqrt\Lambda T_0$ turns it into the arctangent. For small $V$, (29) returns to (11). It too contains no length, as long as no heat leaves through the sides. A $Z^*$ that varies with temperature would have to stay inside the integral over $\varphi$ and would change its value, but it would not bring in the length, because (28) fixes $T$ at each $\varphi$ from $V$ and $T_0$ alone.

At 0.10 V the peak is 955 K and the ratio falls from 1.91 to 1.86. At 0.4 V, with the other inputs unchanged, the peak is about 1560 K and the exponent is 1.74 instead of the isothermal 2.58. The isothermal formula, evaluated at the end temperature $T_0$, then overstates the ratio by a factor $e^{0.84}\approx2.3$ relative to this heated model; evaluated at the temperature averaged over $\varphi$, about 1370 K, it is within 4%. The peak lies above the normal boiling point of tellurium, about 1260 K, so this case shows the trend of the model and not the state of a real melt. As $V\to\infty$ the arctangent tends to $\pi/2$, and the exponent tends to $Z^*\pi^2/\sqrt3=2.85$. This is a formal limit of the model, since no melt survives the temperatures it implies.

Unequal end temperatures act differently. Let $T$ rise linearly from $T_0$ at the anode to $T_1=T_0+\Delta T$ at the cathode in a uniform field, and add the thermodiffusion flux $-DS_Tc\,dT/dx$, with $S_T$ a constant Soret coefficient. Integrating the zero-flux condition gives

$$\ln R=\frac{Z^*eV}{k_B}\frac{\ln(T_1/T_0)}{\Delta T}-S_T\Delta T. \tag{30}$$

For $\Delta T=50$ K and an assumed $S_T=10^{-3}$ K$^{-1}$, the exponent is $0.627-0.050=0.577$, and $R=1.78$. A different $S_T$, in size or sign, changes the second term in proportion. The linear profile leaves out the Joule heat. Including it as in (28), with ends at $T_0$ and $T_1$, gives $T^2=T_0^2+(T_1^2-T_0^2)\varphi/V+\varphi(V-\varphi)/\Lambda$; the first term then falls to 0.604 and $R$ to 1.74.

## When the species is not dilute

In the row of sites, let a hop require an empty target, and neglect correlations between sites. With site fraction $\theta$, zero traffic on a bond means $\Gamma_+\theta_i(1-\theta_{i+1})=\Gamma_-\theta_{i+1}(1-\theta_i)$. The quantity $\theta/(1-\theta)$ therefore grows by $e^b$ per bond, and in the continuum

$$\frac{\theta}{1-\theta}=Be^{us},\qquad m=\int_0^1\theta\,ds=\frac1u\ln\frac{1+Be^u}{1+B}, \tag{31}$$

where $m$ is the mean fraction and $B$ a constant. The end ratio is

$$R=e^u\,\frac{1+B}{1+Be^u}=e^{u(1-m)}. \tag{32}$$

Within this mean-field continuum model crowding weakens the separation but does not bring in the length. A single finite row with a fixed number of particles departs from (32) by a term that falls as one over the number of sites. For $m=0.01$ the ratio is 1.89, close to the dilute 1.91. For $m=0.20$ it is 1.67.

## Comparison with real cells

The temperature, length and pulse time are round values meant to illustrate a small phase-change line cell, not data from a particular device. With an assumed resistivity of 1 mΩ cm, the field of 0.020 MV/cm drives 20 MA/cm². The value of $Z^*$ is an assumption, and the exponent scales with it. A drop of 0.10 V is modest; if several tenths of a volt fall across the melt, the isothermal formula taken at the end temperature can be badly wrong, as the example at 0.4 V with axial cooling shows. Side cooling would reduce that heating, but it introduces a thermal length $\sqrt{K/g}$, with $g$ the side loss per unit volume and per kelvin. For a 20 nm film between two 50 nm layers of silica (1.4 W/m K) and $K=2.2$ W/m K this is about 28 nm, comparable to $L$. The temperature at given $\varphi$ then depends on $L$, and so does the steady ratio at fixed voltage. Germanium, antimony and tellurium are main constituents, so the dilute formula does not apply to them directly, and (32) is only a guide to the size of the change. Segregation at the freezing front, adsorption at the interfaces and the temperature dependence of $Z^*$ are not included or sized here. A composition measured after freezing therefore cannot be read directly as (11).

## Computed results

```
INPUTS (round model values)
temperature: 900 K
melt length: 50 nm
voltage across melt: 0.10 V
diffusivity: 3.0e-05 cm2/s
effective charge number: +0.50
mean concentration: 1.00 at.%
melt resistivity: 1.0 mohm cm
pulse length: 50 ns
STEADY STATE
thermal voltage kT/e: 0.07756 V
field: 0.020 MV/cm
current density: 20.0 MA/cm2
drift velocity: 0.0387 nm/ns
exponent u: 0.6447
steady ratio exp(u): 1.9054
anode-end concentration: 0.7121 at.%
cathode-end concentration: 1.3567 at.%
numerical ratio, uneven D and field: 1.9054
LENGTH COMPARISON (numerical steady ratios; series for pulse)
L = 25 nm: ratio at fixed voltage 1.9054, at fixed field 1.3804
  fixed voltage: slowest time 20.9 ns, ratio after pulse 1.8150
L = 50 nm: ratio at fixed voltage 1.9054, at fixed field 1.9054
  fixed voltage: slowest time 83.6 ns, ratio after pulse 1.4268
L = 100 nm: ratio at fixed voltage 1.9054, at fixed field 3.6306
  fixed voltage: slowest time 334.2 ns, ratio after pulse 1.1951
NEGLECTED EFFECTS
hopping test: bias 0.050, drift/D times hop 0.049990
example bias per 0.3 nm hop: 0.00387
Lorenz number: 2.4430e-08 V2/K2
self-heated peak at 0.1 V: 955.2 K
self-heated exponent: 0.6194, ratio 1.8579
self-heated peak at 0.4 V: 1564 K
exponent at 0.4 V: isothermal 2.5788, heated 1.7373
formal self-heating cap on exponent: 2.8491
assumed Soret coefficient: 1.0e-03 1/K
assumed end difference, cathode hotter: 50 K
drift part 0.6274, Soret part -0.0500
exponent with end difference: 0.5774, ratio 1.7814
site exclusion, mean fraction 0.01: exponent 0.6382, ratio 1.8932
site exclusion, mean fraction 0.20: exponent 0.5158, ratio 1.6749
```
